# Does large rotational piezoelectricity require a monoclinic phase?: a program that tests the result

```python
"""
Result under test: a large rotational piezoelectric response needs a small
transverse curvature of the stress-free energy, not a monoclinic phase.
Energy density (J/m^3), with polarization P in C/m^2:
  G = al P^2/2 + be P^4/4 + K A + c B + L A^2
  A = P1^2 P2^2 + P2^2 P3^2 + P3^2 P1^2,  B = P1^2 P2^2 P3^2
Q11, Q12, Q44: electrostriction, with engineering shear S5 = Q44 P1 P3.
T, O, R: polarization along <001>, <110>, <111>. chi = dP/dE.
Responses are computed from equilibria in small fields, then compared with
closed formulas. Parameters are round model values, not a fitted material.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_B
from scipy.optimize import brentq, minimize_scalar

# Symbolic energy and its exact derivatives
x, y, z, s_al, s_be, s_K, s_c, s_L = sp.symbols("x y z al be K c L")
square = x**2 + y**2 + z**2
A_sym = x**2*y**2 + y**2*z**2 + z**2*x**2
G_sym = (s_al*square/2 + s_be*square**2/4 + s_K*A_sym
         + s_c*x**2*y**2*z**2 + s_L*A_sym**2)
arguments = (x, y, z, s_al, s_be, s_K, s_c, s_L)
energy_f = sp.lambdify(arguments, G_sym, "numpy")
gradient_f = sp.lambdify(arguments, [sp.diff(G_sym, v) for v in (x, y, z)], "numpy")
hessian_f = sp.lambdify(arguments, sp.hessian(G_sym, (x, y, z)).tolist(), "numpy")


def energy(P, pars):
    return float(energy_f(*P, *pars))


def gradient(P, pars):
    return np.array(gradient_f(*P, *pars), dtype=float)


def hessian(P, pars):
    return np.array(hessian_f(*P, *pars), dtype=float)


def relax(start, pars, field=(0.0, 0.0, 0.0)):
    """Descend to a local minimum of G - E.P with curvature-scaled steps."""
    P = np.array(start, dtype=float)
    E = np.array(field, dtype=float)
    for _ in range(3000):
        w, v = np.linalg.eigh(hessian(P, pars))
        slope = gradient(P, pars) - E
        step = -v @ ((v.T @ slope)/np.maximum(np.abs(w), 1e3))
        size = np.linalg.norm(step)
        if size < 1e-12:
            return P + step
        if size > 0.02:
            step *= 0.02/size
        old = energy(P, pars) - E @ P
        for _ in range(50):
            trial = P + step
            if energy(trial, pars) - E @ trial <= old + 1e-8:
                break
            step *= 0.5
        P = P + step
    raise RuntimeError("relaxation did not converge")


Q11, Q12, Q44 = 0.06, -0.025, 0.05      # m^4/C^2


def strain(P):
    a, b, d = P
    return np.array([Q11*a*a + Q12*(b*b + d*d), Q11*b*b + Q12*(a*a + d*d),
                     Q11*d*d + Q12*(a*a + b*b), Q44*b*d, Q44*a*d, Q44*a*b])


def response(P_eq, pars, direction, dE=1e3):
    """Central-difference strain and polarization per unit field."""
    e = np.array(direction, dtype=float)
    plus = relax(P_eq, pars, dE*e)
    minus = relax(P_eq, pars, -dE*e)
    return (strain(plus) - strain(minus))/(2*dE), (plus - minus)/(2*dE)


def along(S, e):
    """Normal strain along unit vector e."""
    return (S[0]*e[0]**2 + S[1]*e[1]**2 + S[2]*e[2]**2
            + S[3]*e[1]*e[2] + S[4]*e[0]*e[2] + S[5]*e[0]*e[1])


def peak_response(P_eq, pars):
    """Largest tensor norm of strain per field over all field directions."""
    columns = np.array([response(P_eq, pars, e)[0] for e in np.eye(3)]).T
    columns[3:] /= np.sqrt(2)
    return np.linalg.svd(columns, compute_uv=False)[0]


def phase(P):
    r = np.sort(np.abs(P))/np.max(np.abs(P))
    for name, pattern in (("T", (0, 0, 1)), ("O", (0, 1, 1)), ("R", (1, 1, 1))):
        if np.allclose(r, pattern, atol=1e-5):
            return name
    return "low"


def close(a, b, rel):
    assert abs(a - b) <= rel*abs(b), (a, b, rel)


be, P0, K = 7.0e8, 0.40, 3.5e7
al = -be*P0**2
ratio = K/be
soft_T = (al, be, K, 0.0, 0.0)
soft_R = (al, be, -K, 0.0, 0.0)
pm = 1e12

# Tetragonal minimum
P_T = relax((0.01, 0.02, 0.35), soft_T)
assert phase(P_T) == "T"
close(P_T[2], P0, 1e-9)
S_x, chi_x = response(P_T, soft_T, (1, 0, 0))
S_z, chi_z = response(P_T, soft_T, (0, 0, 1))
d15, d33, d31 = S_x[4], S_z[2], S_z[0]
close(chi_x[0], 1/(2*K*P0**2), 1e-4)
close(chi_z[2], 1/(2*be*P0**2), 1e-4)
close(d15, Q44*P0/(2*K*P0**2), 1e-4)
close(d33, 2*Q11*P0/(2*be*P0**2), 1e-4)
close(d31, 2*Q12*P0/(2*be*P0**2), 1e-4)

# Longitudinal response in an oblique cut
angles = np.radians(np.arange(0, 90, 1.0))
oblique = []
for t in angles:
    e = np.array([np.sin(t), 0, np.cos(t)])
    oblique.append(along(response(P_T, soft_T, e)[0], e))
oblique = np.array(oblique)
shear_sum = d15 + d31
assert shear_sum > 1.5*d33
cos_best = np.sqrt(shear_sum/(3*(shear_sum - d33)))
d_best = 2*shear_sum*cos_best/3
angle_best = np.degrees(np.arccos(cos_best))
close(oblique.max(), d_best, 1e-3)
assert abs(np.degrees(angles[oblique.argmax()]) - angle_best) < 1.0
sin_best = np.sqrt(1 - cos_best**2)
e = np.array([sin_best/np.sqrt(2), sin_best/np.sqrt(2), cos_best])
close(along(response(P_T, soft_T, e)[0], e), d_best, 1e-4)
stiff = (al, be, be, 0.0, 0.0)          # criterion not met: best cut is polar
stiff_scan = []
for t in angles:
    e = np.array([np.sin(t), 0, np.cos(t)])
    stiff_scan.append(along(response(P_T, stiff, e)[0], e))
assert int(np.argmax(stiff_scan)) == 0

# Rhombohedral minimum, field and strain along [001]
P_R = relax((0.20, 0.22, 0.25), soft_R)
assert phase(P_R) == "R"
PR = np.linalg.norm(P_R)
close(PR**2, -al/(be - 4*K/3), 1e-8)


def d001_formula(P_len, chi_L, chi_T):
    return 2*P_len/np.sqrt(3)*((Q11 + 2*Q12)*chi_L + 2*(Q11 - Q12)*chi_T)/3


chi_T_R = 1/(4*K*PR**2/3)
d001 = response(P_R, soft_R, (0, 0, 1))[0][2]
close(d001, d001_formula(PR, -1/(2*al), chi_T_R), 1e-4)
rot_share = d001_formula(PR, 0.0, chi_T_R)/d001
other_variant = relax((-0.2, 0.2, 0.25), soft_R)
close(response(other_variant, soft_R, (0, 0, 1))[0][2], d001, 1e-6)

# Approach to the boundary from both sides
scan = []
for f in (0.2, 0.1, 0.05, 0.02):
    p_t, p_r = (al, be, f*be, 0., 0.), (al, be, -f*be, 0., 0.)
    eq_t, eq_r = relax((0, 0, .4), p_t), relax((.23, .23, .23), p_r)
    assert phase(eq_t) == "T" and phase(eq_r) == "R"
    dt = response(eq_t, p_t, (1, 0, 0))[0][4]
    dr = response(eq_r, p_r, (0, 0, 1))[0][2]
    close(dt, Q44/(2*f*be*P0), 1e-4)
    scan.append((f, dt, dr))

# Search for low-symmetry minima in the model without the A^2 term
rng = np.random.default_rng(4)
counts = {"T": 0, "O": 0, "R": 0, "low": 0}
for _ in range(40):
    K_try = rng.choice([-1, 1])*rng.uniform(0.05, 0.3)*be
    c_try = rng.uniform(-0.3, 0.6)*be/P0**2
    trial_pars = (al, be, K_try, c_try, 0.0)
    for _ in range(5):
        start = rng.normal(size=3)
        found = relax(P0*start/np.linalg.norm(start), trial_pars)
        assert np.linalg.eigvalsh(hessian(found, trial_pars))[0] > 0
        counts[phase(found)] += 1
assert counts["low"] == 0 and min(counts["T"], counts["O"], counts["R"]) > 0


# First-order coexistence of T and R
def energy_gap(c_value):
    pars = (al, be, K, c_value, 0.0)
    return energy(relax((.24, .24, .24), pars), pars) - energy(P_T, pars)


c_co = brentq(energy_gap, -2.3e9, -1.7e9, rtol=1e-12)
coexist = (al, be, K, c_co, 0.0)
R_co = relax((.24, .24, .24), coexist)
PRc = np.linalg.norm(R_co)
kappa_R = -4*K*PRc**2/3 - 4*c_co*PRc**4/9
transverse = np.array([1, -1, 0])/np.sqrt(2)
close(transverse @ hessian(R_co, coexist) @ transverse, kappa_R, 1e-7)
d15_co = response(P_T, coexist, (1, 0, 0))[0][4]
d001_co = response(R_co, coexist, (0, 0, 1))[0][2]
diagonal = np.ones(3)/np.sqrt(3)
chi_L_co = 1/(diagonal @ hessian(R_co, coexist) @ diagonal)
close(d001_co, d001_formula(PRc, chi_L_co, 1/kappa_R), 1e-4)
found_phases = set()
for _ in range(40):
    start = rng.normal(size=3)
    found_phases.add(phase(relax(P0*start/np.linalg.norm(start), coexist)))
assert found_phases == {"T", "R"}
q2 = -K/c_co
r2 = -(al + 2*be*q2 + 4*K*q2 + 2*c_co*q2**2)/be
saddle = np.sqrt([q2, q2, r2])
assert phase(saddle) == "low"
assert np.linalg.norm(gradient(saddle, coexist)) < 1e-5
assert np.sum(np.linalg.eigvalsh(hessian(saddle, coexist)) < 0) == 1
block_basis = np.array([[1/np.sqrt(2), 1/np.sqrt(2), 0], [0, 0, 1]])
H_s = hessian(saddle, coexist)
close(transverse @ H_s @ transverse, -4*q2*c_co*(r2 - q2), 1e-6)
close(np.linalg.det(block_basis @ H_s @ block_basis.T),
      8*be*q2*r2*c_co*(r2 - q2), 1e-6)
barrier_TR = energy(saddle, coexist) - energy(P_T, coexist)
assert barrier_TR > 0

# A stable but stiff monoclinic crystal
L_m, c_m = 1.0e11, 3.0e10
K_m = -L_m*P0**4/4
mono = (al, be, K_m, c_m, L_m)
P_M = relax((0.15, 0.01, 0.37), mono)
assert phase(P_M) == "low" and abs(P_M[1]) < 1e-9
H_M = hessian(P_M, mono)
assert np.linalg.eigvalsh(H_M)[0] > 0
tilt_M = np.degrees(np.arctan2(P_M[0], P_M[2]))
close(tilt_M, 22.5, 1e-7)
tangent = np.array([P_M[2], 0, -P_M[0]])/P0
chi_M = np.linalg.inv(H_M)
close(tangent @ chi_M @ tangent, 2/(L_m*P0**6) + 1/(2*be*P0**2), 1e-7)
close(H_M[1, 1], c_m*P0**4/4, 1e-7)
for _ in range(200):                    # no sampled state lies lower
    assert energy(rng.uniform(-.7, .7, 3), mono) >= energy(P_M, mono)
peak_T, peak_M = peak_response(P_T, soft_T), peak_response(P_M, mono)
close(peak_T, d15/np.sqrt(2), 1e-4)
assert peak_T > 2*peak_M

# Finite transverse field: induced low symmetry, nonlinearity, switching
E_test = 1e5
P_E = relax(P_T, soft_T, (E_test, 0, 0))
assert phase(P_E) == "low"
assert phase(relax(P_E, soft_T)) == "T"
close(2*K*P_E[0]*(P0**2 - 2*(1 + ratio)*P_E[0]**2), E_test, 1e-7)
tilt_E = np.degrees(np.arctan2(P_E[0], P_E[2]))
shear_E = strain(P_E)[4]
nonlinear = shear_E/(d15*E_test) - 1
E_switch = 4*K*P0**3/(3*np.sqrt(6*(1 + ratio)))
state = P_T.copy()
for f in np.linspace(0.05, 0.95, 25):
    state = relax(state, soft_T, (f*E_switch, 0, 0))
assert state[2] > 0.5*P0
state = relax(state, soft_T, (1.05*E_switch, 0, 0))
assert abs(state[2]) < 1e-3
E_break = 1e7                          # V/m, assumed rough bulk scale

# Strain clamping, with rough elastic constants at constant polarization
C11, C12, C44 = 160e9, 80e9, 60e9
C = np.diag([C11]*3 + [C44]*3)
C[:3, :3] += C12*(np.ones((3, 3)) - np.eye(3))
S_fixed = strain(P_T)


def clamped_energy(P):
    misfit = S_fixed - strain(P)
    return energy(P, soft_T) + 0.5*misfit @ C @ misfit


h = 1e-3
shift = np.array([h, 0, 0])
kappa_clamped = (clamped_energy(P_T + shift) + clamped_energy(P_T - shift)
                 - 2*clamped_energy(P_T))/h**2
close(kappa_clamped, 2*K*P0**2 + C44*Q44**2*P0**2, 1e-3)
chi_clamped = 1/kappa_clamped

# Thermal scales and change of use temperature
T_use, edge = 300.0, 10e-9
tilt_rms = np.degrees(np.sqrt(k_B*T_use*chi_x[0]/edge**3)/P0)
along_O = minimize_scalar(lambda p: energy((p/np.sqrt(2), 0, p/np.sqrt(2)), soft_T),
                          bounds=(0.2, 0.6), method="bounded")
barrier_TT = along_O.fun - energy(P_T, soft_T)
close(barrier_TT, al**2*K/(4*be*(be + K)), 1e-5)
edge_TT = (k_B*T_use/barrier_TT)**(1/3)
edge_TR = (k_B*T_use/barrier_TR)**(1/3)
Curie, warming = 3e5, 50.0              # K, rough Curie constant
warm = (al + warming/(epsilon_0*Curie), be, K, 0.0, 0.0)
P_warm = relax(P_T, warm)
d15_warm = response(P_warm, warm, (1, 0, 0))[0][4]

print(f"Inputs: alpha = {al:.3e} J m/C^2, beta = {be:.2e} J m^5/C^4")
print(f"Inputs: |K| = {K:.2e} J m^5/C^4, |K|/beta = {ratio:.3f}")
print(f"Inputs: Q11, Q12, Q44 = {Q11}, {Q12}, {Q44} m^4/C^2")
print(f"T polarization = {P_T[2]*100:.2f} uC/cm^2")
print(f"T transverse curvature = {1/chi_x[0]:.3e} J m/C^2")
print(f"T transverse chi/eps0 = {chi_x[0]/epsilon_0:.0f}")
print(f"T longitudinal chi/eps0 = {chi_z[2]/epsilon_0:.0f}")
print(f"T d15, d33, d31 = {d15*pm:.1f}, {d33*pm:.1f}, {d31*pm:.1f} pm/V")
print(f"T best oblique longitudinal d = {d_best*pm:.1f} pm/V at {angle_best:.1f} deg")
print(f"R polarization = {PR*100:.2f} uC/cm^2")
print(f"R transverse chi/eps0 = {chi_T_R/epsilon_0:.0f}")
print(f"R d along [001] = {d001*pm:.1f} pm/V, rotational share = {100*rot_share:.2f} %")
for f, dt, dr in scan:
    print(f"|K|/beta {f:.2f}: T d15 = {dt*pm:.1f}, R d[001] = {dr*pm:.1f} pm/V")
print(f"Random search minima: T {counts['T']}, O {counts['O']}, R {counts['R']}, "
      f"lower symmetry {counts['low']} (counts)")
print(f"T-R coexistence: c = {c_co:.4e} J m^9/C^6")
print(f"Coexistence: T d15 = {d15_co*pm:.1f}, R d[001] = {d001_co*pm:.1f} pm/V")
print(f"Coexistence: R transverse chi/eps0 = {1/(kappa_R*epsilon_0):.0f}")
print(f"Monoclinic saddle P = {saddle[0]*100:.2f}, {saddle[1]*100:.2f}, "
      f"{saddle[2]*100:.2f} uC/cm^2")
print(f"T-R barrier = {barrier_TR:.3e} J/m^3")
print(f"Stiff monoclinic inputs: K = {K_m:.2e} J m^5/C^4, c = {c_m:.2e} J m^9/C^6")
print(f"Stiff monoclinic input: L = {L_m:.2e} J m^13/C^8")
print(f"Stiff monoclinic tilt = {tilt_M:.2f} deg")
print(f"Stiff monoclinic largest chi/eps0 = "
      f"{np.linalg.eigvalsh(chi_M)[-1]/epsilon_0:.0f}")
print(f"Peak strain-tensor norm per field: soft T = {peak_T*pm:.1f} pm/V")
print(f"Peak strain-tensor norm per field: monoclinic = {peak_M*pm:.1f} pm/V")
print(f"Ratio of these peaks, soft T / monoclinic = {peak_T/peak_M:.2f}")
print(f"Test field = {E_test/1e8:.4f} MV/cm, induced tilt = {tilt_E:.3f} deg")
print(f"Induced shear = {shear_E:.3e}, excess over linear = {100*nonlinear:.3f} %")
print(f"Transverse switching limit = {E_switch/1e8:.5f} MV/cm")
print(f"Assumed rough breakdown scale = {E_break/1e8:.2f} MV/cm")
print(f"Switching limit / breakdown scale = {E_switch/E_break:.3f}")
print(f"Rough elastic inputs C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, "
      f"{C44/1e9:.0f} GPa")
print(f"Clamped T transverse chi/eps0 = {chi_clamped/epsilon_0:.0f}")
print(f"Clamped / free transverse susceptibility = {chi_clamped/chi_x[0]:.3f}")
print(f"Thermal tilt per axis, {edge*1e9:.0f} nm cube at {T_use:.0f} K = {tilt_rms:.2f} deg")
print(f"T-T barrier through O = {barrier_TT:.3e} J/m^3")
print(f"Cube edge with barrier = kT: T-T {edge_TT*1e9:.2f}, T-R {edge_TR*1e9:.2f} nm")
print(f"Rough Curie constant = {Curie:.1e} K, warming = {warming:.0f} K")
print(f"T d15 after warming, K fixed = {d15_warm*pm:.1f} pm/V "
      f"({100*(d15_warm/d15 - 1):.1f} % change)")
print("every check passed")
```

Running it gives:

```
Inputs: alpha = -1.120e+08 J m/C^2, beta = 7.00e+08 J m^5/C^4
Inputs: |K| = 3.50e+07 J m^5/C^4, |K|/beta = 0.050
Inputs: Q11, Q12, Q44 = 0.06, -0.025, 0.05 m^4/C^2
T polarization = 40.00 uC/cm^2
T transverse curvature = 1.120e+07 J m/C^2
T transverse chi/eps0 = 10084
T longitudinal chi/eps0 = 504
T d15, d33, d31 = 1785.7, 214.3, -89.3 pm/V
T best oblique longitudinal d = 698.6 pm/V at 51.9 deg
R polarization = 41.40 uC/cm^2
R transverse chi/eps0 = 14118
R d along [001] = 3393.6 pm/V, rotational share = 99.79 %
|K|/beta 0.20: T d15 = 446.4, R d[001] = 758.5 pm/V
|K|/beta 0.10: T d15 = 892.9, R d[001] = 1639.0 pm/V
|K|/beta 0.05: T d15 = 1785.7, R d[001] = 3393.6 pm/V
|K|/beta 0.02: T d15 = 4464.3, R d[001] = 8652.7 pm/V
Random search minima: T 95, O 39, R 66, lower symmetry 0 (counts)
T-R coexistence: c = -1.9348e+09 J m^9/C^6
Coexistence: T d15 = 1785.7, R d[001] = 1682.7 pm/V
Coexistence: R transverse chi/eps0 = 7099
Monoclinic saddle P = 13.45, 13.45, 34.93 uC/cm^2
T-R barrier = 8.928e+04 J/m^3
Stiff monoclinic inputs: K = -6.40e+08 J m^5/C^4, c = 3.00e+10 J m^9/C^6
Stiff monoclinic input: L = 1.00e+11 J m^13/C^8
Stiff monoclinic tilt = 22.50 deg
Stiff monoclinic largest chi/eps0 = 1355
Peak strain-tensor norm per field: soft T = 1262.7 pm/V
Peak strain-tensor norm per field: monoclinic = 587.0 pm/V
Ratio of these peaks, soft T / monoclinic = 2.15
Test field = 0.0010 MV/cm, induced tilt = 1.280 deg
Induced shear = 1.787e-04, excess over linear = 0.077 %
Transverse switching limit = 0.01190 MV/cm
Assumed rough breakdown scale = 0.10 MV/cm
Switching limit / breakdown scale = 0.119
Rough elastic inputs C11, C12, C44 = 160, 80, 60 GPa
Clamped T transverse chi/eps0 = 3208
Clamped / free transverse susceptibility = 0.318
Thermal tilt per axis, 10 nm cube at 300 K = 2.75 deg
T-T barrier through O = 2.133e+05 J/m^3
Cube edge with barrier = kT: T-T 2.69, T-R 3.59 nm
Rough Curie constant = 3.0e+05 K, warming = 50 K
T d15 after warming, K fixed = 1957.8 pm/V (9.6 % change)
every check passed
```
